\section*{Energy derivatives in unconstrained and constrained auxiliary-field projection}

\section{Projection: the derivative as a response in imaginary time}

\subsection{What symmetry fixes}

Let $H$ be a real symmetric Hamiltonian in a finite orbital basis, with a nondegenerate ground state $\Psi_0$ of energy $E_0$. Add a real symmetric perturbation, $H_\lambda=H+\lambda O$. Since $\lambda O$ is an energy, $dE_0/d\lambda$ carries the unit of $O$. An isolated eigenvalue is a differentiable function of the matrix, so its first-order change is linear in $O$ and can be written
\begin{equation}
\frac{dE_0}{d\lambda}\Big|_{\lambda=0}=\mathrm{Tr}(\rho O),
\end{equation}
where the symmetric matrix $\rho$ depends on $H$ alone.

A rotation of the basis leaves eigenvalues unchanged. With $K$ real and antisymmetric,
\begin{equation}
e^{-\lambda K}He^{\lambda K}=H+\lambda(HK-KH)+O(\lambda^2),
\end{equation}
so the perturbation $O=HK-KH$ must give zero. By the cyclic property of the trace,
\begin{equation}
0=\mathrm{Tr}[\rho(HK-KH)]=\mathrm{Tr}[K(\rho H-H\rho)].
\end{equation}
The matrix $\rho H-H\rho$ is itself antisymmetric, and $K$ is an arbitrary antisymmetric matrix, so $\rho H=H\rho$. Therefore $\rho$ has no elements between $\Psi_0$ and the excited states. A perturbation acting within the excited space does not move $E_0$ to first order, which removes the excited block of $\rho$. The perturbation $O=P_0$, with $P_0$ the projector on $\Psi_0$, raises $E_0$ by $\lambda$, which fixes the remaining coefficient at one. Hence $\rho=P_0$, and the answer can be nothing but the pure expectation value.

The argument needs an energy that depends on $H$ alone. If an algorithm returns an energy that also depends on a trial state $T$, rotating $H$ at fixed $T$ is no longer a symmetry. The derivative may then contain a second contribution, of the form (change of energy with $T$) times (change of $T$ with $\lambda$). Two questions remain: does a projection that uses $T$ lose its dependence on $T$, and what replaces the result when it does not?

\subsection{The mixed energy and its derivative}

Write $(a,b)$ for the real scalar product. From an initial state $I$, projection for an imaginary time $\tau$ gives
\begin{equation}
\Phi=e^{-\tau H_\lambda}I,\qquad
E(\tau,\lambda)=\frac{(T,H_\lambda\Phi)}{(T,\Phi)} .
\label{eq:mixed}
\end{equation}
This is the mixed energy: $T$ stands on the left, the projected state on the right. I assume $(T,\Psi_0)\ne0$ and $(I,\Psi_0)\ne0$. The mixed estimator of $O$ is $O_{\rm mix}=(T,O\Phi)/(T,\Phi)$.

A prime denotes $d/d\lambda$ at $\lambda=0$. Keep $T$ and $I$ fixed at first. The quotient rule applied to \eqref{eq:mixed} gives
\begin{align}
E'&=\frac{(T,O\Phi)+(T,H\Phi')}{(T,\Phi)}
-\frac{(T,H\Phi)}{(T,\Phi)}\frac{(T,\Phi')}{(T,\Phi)}\nonumber\\
&=O_{\rm mix}+\frac{(T,(H-E)\Phi')}{(T,\Phi)} .
\label{eq:quotient}
\end{align}
The first term is the explicit change of the operator being measured. The second is the response of the projected state.

To find $\Phi'$, differentiate $\partial_\tau\Phi=-H_\lambda\Phi$ with respect to $\lambda$:
\begin{equation}
\partial_\tau\Phi'=-H\Phi'-O\Phi,\qquad \Phi'(0)=0 .
\end{equation}
Multiplication by $e^{\tau H}$ turns this into $\partial_\tau(e^{\tau H}\Phi')=-e^{\tau H}O e^{-\tau H}I$. Integrating from $0$ to $\tau$ and multiplying by $e^{-\tau H}$,
\begin{equation}
\Phi'=-\int_0^\tau ds\,e^{-(\tau-s)H}Oe^{-sH}I .
\label{eq:duhamel}
\end{equation}
No commutation of $H$ and $O$ has been used. Insertion into \eqref{eq:quotient} gives
\begin{equation}
E'=O_{\rm mix}-J,\quad
J=\int_0^\tau ds\,
\frac{(T,(H-E)e^{-(\tau-s)H}Oe^{-sH}I)}{(T,\Phi)} .
\label{eq:response}
\end{equation}

\subsection{The long-time limit}

Let $\Psi_n$ be orthonormal eigenstates with energies $E_n$, and set $\Delta_n=E_n-E_0$, $T_n=(T,\Psi_n)$, $I_n=(I,\Psi_n)$, $O_{mn}=(\Psi_m,O\Psi_n)$. Let $\Delta$ be the smallest nonzero $\Delta_n$. Taking out the common factor $e^{-E_0\tau}$,
\begin{equation}
(T,\Phi)=e^{-E_0\tau}T_0I_0S,\quad
S=1+\sum_{n\ge1}\frac{T_nI_n}{T_0I_0}e^{-\Delta_n\tau}.
\end{equation}
The excess of the mixed energy over $E_0$ is
\begin{equation}
\epsilon=E-E_0=\frac1S\sum_{n\ge1}
\frac{T_nI_n}{T_0I_0}\Delta_ne^{-\Delta_n\tau}=O(e^{-\Delta\tau}).
\end{equation}
Since $E_m-E=\Delta_m-\epsilon$, the integral in \eqref{eq:response} becomes
\begin{equation}
J=\frac1S\sum_{m,n}\frac{T_mO_{mn}I_n}{T_0I_0}
(\Delta_m-\epsilon)\int_0^\tau ds\,
e^{-\Delta_m(\tau-s)-\Delta_ns}.
\label{eq:double}
\end{equation}
There are three kinds of term.

For $m\ge1$ and $n=0$, the time integral is $(1-e^{-\Delta_m\tau})/\Delta_m$. Its denominator cancels the factor $\Delta_m$ in front, and as $\tau\to\infty$ the contribution tends to
\begin{equation}
\sum_{m\ge1}\frac{T_mO_{m0}}{T_0}.
\end{equation}

For $m=0$, the prefactor is $-\epsilon$. The integral equals $\tau$ when $n=0$ and stays bounded when $n\ge1$. These terms therefore vanish at least as fast as $\tau e^{-\Delta\tau}$.

For $m,n\ge1$, the exponent satisfies $\Delta_m(\tau-s)+\Delta_ns\ge\Delta\tau$, so the integral is at most $\tau e^{-\Delta\tau}$. These terms vanish too.

The mixed estimator has the limit
\begin{equation}
O_{\rm mix}\to\frac{(T,O\Psi_0)}{(T,\Psi_0)}
=O_{00}+\sum_{m\ge1}\frac{T_mO_{m0}}{T_0}.
\label{eq:mixlimit}
\end{equation}
Subtracting the limit of $J$ cancels the sum:
\begin{equation}
\boxed{\lim_{\tau\to\infty}E'=O_{00}
=\frac{(\Psi_0,O\Psi_0)}{(\Psi_0,\Psi_0)} .}
\label{eq:pure}
\end{equation}
The bias of the mixed estimator consists of excited components of $T$ reached from $\Psi_0$ through $O$. The response of the projected state removes them. If $\Psi_0$ is an eigenstate of $O$, then $O_{m0}=0$ for $m\ge1$ and the long-time limit \eqref{eq:mixlimit} of the mixed estimator needs no correction; at finite $\tau$ the estimator can still differ from $O_{00}$ by terms of order $e^{-\Delta\tau}$.

\subsection{Trial and initial states that move}

Suppose now that $T$ and $I$ also depend smoothly on $\lambda$, for instance because a mean-field calculation is repeated for each $\lambda$. Differentiating the left state in \eqref{eq:mixed} adds
\begin{equation}
\frac{(T',H\Phi)}{(T,\Phi)}-E\frac{(T',\Phi)}{(T,\Phi)}
=\frac{(T',(H-E)\Phi)}{(T,\Phi)} .
\label{eq:moving}
\end{equation}
In the eigenbasis,
\begin{equation}
\frac{(H-E)\Phi}{(T,\Phi)}=
\frac{1}{T_0I_0S}\sum_n(\Delta_n-\epsilon)I_ne^{-\Delta_n\tau}\Psi_n .
\end{equation}
The $n=0$ term is proportional to $\epsilon$ and the others carry $e^{-\Delta_n\tau}$, so \eqref{eq:moving} vanishes as $e^{-\Delta\tau}$. A moving initial state adds $(T,(H-E)e^{-\tau H}I')/(T,\Phi)$, which vanishes at the same rate for the same reason. Without a constraint, the limit \eqref{eq:pure} therefore holds whether or not the trial follows the perturbation.

The result can fail if the ground state is degenerate at $\lambda=0$. With $P$ the projector on the ground space, the same expansion gives $E'\to(T,POPI)/(T,PI)$, which depends on $T$ and $I$ unless $O$ acts as a multiple of the identity within that space; a single smooth $E_0(\lambda)$ need not then exist either. It also fails in this form if $T$ or $I$ is orthogonal to $\Psi_0$. A small gap does not change the limit but makes it slow to reach.

\subsection{Why the derivative measures the middle of the path}

Equation \eqref{eq:mixed} also reads $E=-\partial_\tau\ln(T,\Phi)$. With fixed $T$ and $I$, \eqref{eq:duhamel} gives
\begin{equation}
\frac{d}{d\lambda}\ln(T,\Phi)=-\int_0^\tau ds\,C(\tau,s),\quad
C=\frac{(T,e^{-(\tau-s)H}Oe^{-sH}I)}{(T,\Phi)},
\end{equation}
and therefore
\begin{equation}
E'=\frac{\partial}{\partial\tau}\int_0^\tau ds\,C(\tau,s).
\end{equation}
Here $C(\tau,s)$ is the value of $O$ inserted at time $s$ along the path. Far from both ends, the factors on either side have been projected onto $\Psi_0$, and $C=O_{00}$. Lengthening a long path lengthens this plateau and leaves the end regions unchanged, so the derivative returns the plateau height. Back propagation reads the same plateau directly: it propagates $T$ backwards through the fields of the path and measures $O$ in the interior.

\subsection{An interacting example without a constraint}

Take three distinguishable fermion flavours on two sites, one particle of each, in the permutation-symmetric sector. For one particle let $z$ be $+1$ on site 1 and $-1$ on site 2, and let $x$ exchange the sites. With $Z$ and $X$ the sums of $z$ and $x$ over flavours,
\begin{equation}
H=-tX+dZ-\tfrac12AZ^2-\tfrac12BX^2,\qquad O=Z .
\label{eq:model}
\end{equation}
The squares couple different flavours, so this is an interacting problem. Energies are in units of $t$, and $d=0.5$, $A=1.6$, $B=0.6$. The perturbation shifts $d$ by $\lambda$. The trial is the product state of lowest energy, in which all flavours occupy the orbital $(\cos\alpha,\sin\alpha)$. It also serves as the initial state, which is held fixed.

Diagonalization gives $E_0=-10.4752$, $\Delta=2.975$ and $\langle Z\rangle=-2.3684$. The mixed estimator tends to $-2.7080$, an error of $-0.3396$, or $14\%$ of the pure value. The projected quantities are
\begin{equation}
\begin{array}{cccc}
\tau t & O_{\rm mix} & E'\ (T\ \text{fixed}) & \text{moving-}T\ \text{term}\\
0.5 & -2.7252 & -2.5392 & 0.0109\\
1 & -2.7120 & -2.4236 & 0.0026\\
2 & -2.7082 & -2.3729 & 0.0001\\
6 & -2.7080 & -2.3684 & 0.0000
\end{array}
\end{equation}
At $\tau=1$ the response contributes $-J=-2.4236+2.7120=0.2884$, most of the correction required. Between $\tau=1$ and $\tau=2$ the moving-trial term falls by a factor $0.052$, close to $e^{-2.975}=0.051$. The error of the fixed-trial derivative falls from $0.0552$ to $0.0045$, a factor $0.081$. This lies between the factor $0.051$ of a pure $e^{-\Delta\tau}$ term and the factor $0.102$ of a pure $\tau e^{-\Delta\tau}$ term. The size of the error times $e^{\Delta\tau}$ is $0.76$, $1.08$ and $1.72$ at $\tau=0.5$, $1$ and $2$, nearly linear in $\tau$, as a sum of both kinds of term requires.

\section{Walkers: the derivative of a stationary ensemble}

\subsection{Symbols and results carried over}

The perturbed Hamiltonian is $H_\lambda=H+\lambda O$, a prime means $d/d\lambda$ at $\lambda=0$, $\Psi_0$ and $E_0$ are the ground state and its energy, and $T$ is the trial. Unconstrained projection gives $E'\to(\Psi_0,O\Psi_0)/(\Psi_0,\Psi_0)$, and the effect of moving $T$ dies out. The example is \eqref{eq:model}, with $O=Z$ and pure value $-2.3684$. The same result is now derived from the random walk itself, in a form that can accommodate a constraint.

\subsection{The generator of the walk}

Let $H=h-\frac12\sum_iv_i^2$ with real one-body operators $h$ and $v_i$. Over a short time $\delta$, a determinant $\phi$ is multiplied by
\begin{equation}
e^{M},\qquad M=\sqrt{\delta}\sum_i\xi_iv_i-\delta h,
\end{equation}
with independent normal fields $\xi_i$ of zero mean and unit variance. For a one-body operator $a$, define its action on functions of the walker by
\begin{equation}
(V_ag)(\phi)=\frac{d}{d\varepsilon}g(e^{\varepsilon a}\phi)\Big|_{\varepsilon=0}.
\end{equation}
This is a directional derivative, hence linear in $a$. Taylor expansion along the flow gives $g(e^M\phi)=(1+V_M+\frac12V_M^2+\dots)g$. Averaging with $\overline{\xi_i}=0$ and $\overline{\xi_i\xi_j}=\delta_{ij}$ leaves, to first order in $\delta$,
\begin{equation}
\overline{g(e^M\phi)}=g-\delta\,Gg,\qquad
G=V_h-\tfrac12\sum_iV_{v_i}^2 .
\label{eq:generator}
\end{equation}
For an overlap $g=(\Psi,\phi)$, each $V_a$ inserts $a$ in front of $\phi$, so $Gg=(\Psi,H\phi)$. On overlaps, $G$ is the Hamiltonian; on other functions it need not be.

The norm of a walker can be absorbed into its weight. Let $F$ be the weighted density over the remaining coordinates, so that the ensemble represents the state $\Phi=\int F\phi$.

\subsection{Second derivation of the pure value}

Let $g=(\Psi_0(\lambda),\phi)$, so that $G_\lambda g=E_0(\lambda)g$. A one-body $O$ changes $G$ by $\lambda V_O$. Differentiation gives
\begin{equation}
V_Og+Gg'=E_0'g+E_0g' .
\label{eq:diffg}
\end{equation}
Integrate against the density of a fully projected, unconstrained ensemble, for which $\Phi\propto\Psi_0$. Overlaps change sign under $\phi\to-\phi$, so only the odd part of $F$ enters the integrals below. If the walk reaches both signs, this part decays relative to the total weight, and it is this part, not the positive stationary density, that is meant. Since $g'=(\Psi_0',\phi)$ is again an overlap,
\begin{equation}
\int F(G-E_0)g'=(\Psi_0',(H-E_0)\Phi)=0 .
\end{equation}
What remains is
\begin{equation}
E_0'=\frac{\int F\,V_Og}{\int Fg}
=\frac{(\Psi_0,O\Phi)}{(\Psi_0,\Phi)}
=\frac{(\Psi_0,O\Psi_0)}{(\Psi_0,\Psi_0)} .
\end{equation}
The importance function $g$ supplies the left ground state and the ensemble supplies the right one. Both are needed.

\subsection{What the constraint changes}

The kets $\phi$ and $-\phi$ describe the same determinant with opposite sign, and a walk that reaches both produces cancelling weights. The sign constraint keeps the region $(T,\phi)>0$ and removes walkers at its boundary. I take continuous time, diffusion that crosses the boundary, and an isolated lowest solution with $F,g>0$ inside:
\begin{equation}
Gg=E_cg,\quad G^\dagger F=E_cF,\quad F=g=0\ \text{on the boundary}.
\label{eq:constrained}
\end{equation}
Now $g$ measures the future weight of a walker that may be absorbed, and it is in general not an overlap.

Let the second-derivative part of $G$ be $-\frac12\sum_{ab}D_{ab}\partial_a\partial_b$. Let $n$ be the outward normal and $D_n=\sum_{ab}n_aD_{ab}n_b$. Two integrations by parts, with $F=0$ on the boundary, leave for any smooth $f$
\begin{equation}
\int F(G-E_c)f=\tfrac12\oint D_n\,f\,\partial_nF\,dS .
\label{eq:green}
\end{equation}
Choose $f=(T,\phi)$. It vanishes on the boundary, so $(T,H\Phi)=E_c(T,\Phi)$: the constrained mixed energy equals the eigenvalue $E_c$. This argument uses continuous time; at a finite time step it gives no exact equality.

\subsection{The trial-dependence term}

Differentiate $G_\lambda g=E_cg$ at a fixed interior point, which gives \eqref{eq:diffg} with $E_c$ in place of $E_0$. Integrate against $F$ and use \eqref{eq:green} with $f=g'$:
\begin{equation}
E_c'\int Fg=\int F\,V_Og+\tfrac12\oint D_n\,g'\,\partial_nF\,dS .
\end{equation}
If $T$ moves, the boundary moves outward with some normal speed $v_n$ per unit $\lambda$. Because $g$ stays zero on the moving boundary, $g'+v_n\partial_ng=0$ there. Hence
\begin{equation}
\boxed{E_c'=
\frac{\int F\,V_Og}{\int Fg}
-\frac{\oint D_nv_n(\partial_nF)(\partial_ng)\,dS}{2\int Fg} .}
\label{eq:main}
\end{equation}
The first term is $\partial E_c/\partial\lambda$ at fixed $T$. The second is $(\partial E_c/\partial T)\,T'$, the extra trial-dependence term. Both normal derivatives are negative, so moving the boundary outward lowers the energy: fewer walkers are lost. Where $(T,\phi)$ has a simple zero, $v_n=(T',\phi)/|\partial_n(T,\phi)|$. Projection does not remove this term, because $T$ acts throughout the walk and not merely at its end.

Freezing $T$ sets $v_n=0$ but leaves the first term, in which neither $g$ nor $\Phi$ need represent $\Psi_0$. It is a constrained response, in general not a pure expectation value.

For a phaseless constraint the division into a fixed-trial derivative and a trial derivative remains, by the chain rule. The trial then also enters the walker weights, so its term is not confined to a boundary.

\subsection{When the boundary is the exact node}

Suppose that for every $\lambda$ the overlap $g_0=(\Psi_0,\phi)$ vanishes on the boundary and is positive inside. Equation \eqref{eq:green} with $f=g_0$ gives $(E_0-E_c)\int Fg_0=0$. The integral is positive, so $E_c=E_0(\lambda)$, and the two terms of \eqref{eq:main} add up to the pure value.

Whether the first term suffices alone depends on the ensemble. Choosing $f=(\Psi,\phi)$ with arbitrary $\Psi$ in \eqref{eq:green} yields
\begin{equation}
(H-E_0)\Phi=\tfrac12\oint D_n(\partial_nF)\,\phi\,dS .
\label{eq:source}
\end{equation}
The boundary contains both $\phi$ and $-\phi$. If equal fluxes are absorbed at the two, the right side cancels and $\Phi\propto\Psi_0$. The fixed-trial term is then pure, and the trial term must vanish. Without this balance, $\Phi$ can contain excited states.

\subsection{The example with a constraint}

All flavours of a walker share the orbital $r(\cos\theta,\sin\theta)$. Under $e^{\varepsilon z}$ its components change by $\varepsilon r\cos\theta$ and $-\varepsilon r\sin\theta$, so $\delta r/r=\varepsilon\cos2\theta$ and $\delta\theta=-\varepsilon\sin2\theta$. Under $e^{\varepsilon x}$, $\delta r/r=\varepsilon\sin2\theta$ and $\delta\theta=\varepsilon\cos2\theta$. Three flavours give functions $r^3g(\theta)$. With $c=\cos2\theta$ and $s=\sin2\theta$,
\begin{equation}
V_Z=3c-s\,\partial_\theta,\qquad V_X=3s+c\,\partial_\theta .
\end{equation}
The trial overlap is $r^3\cos^3(\theta-\alpha)$, so the allowed interval is $|\theta-\alpha|<\pi/2$. Its ends move with speeds $v_n=\pm\alpha'$, and \eqref{eq:main} gives
\begin{equation}
\frac{\partial E_c}{\partial\alpha}=
-\frac{D}{2\int Fg}\Big[F_\theta g_\theta\big|_{\alpha+\pi/2}
-F_\theta g_\theta\big|_{\alpha-\pi/2}\Big],
\label{eq:ends}
\end{equation}
where subscripts denote derivatives and $D=As^2+Bc^2$ is equal at the two ends.

For the mean-field trial, $\alpha=1.3688$ and $\alpha'=0.0880$. The constrained energy is $-10.4668$, which is $0.0085$ above $E_0$. The derivative is
\begin{equation}
E_c'=-2.4195+(0.0795)(0.0880)=-2.4125 .
\end{equation}
The trial term is $0.0070$. The total misses the pure value by $-0.0441$, or $1.9\%$ of the pure value, although the energy is wrong by less than $0.1\%$ of $|E_0|$. Freezing the trial makes the error $-0.0511$. Finite differences of $E_c$ test both terms and their sum.

With the boundary at the exact node, $\alpha=1.0931$ and $\alpha'=0.4105$. Here $E_c=E_0$, the fixed-trial term is already $-2.3684$, and the trial term is zero to the printed digits. The reason is the balance of fluxes described above, which can be shown explicitly here because the walker has a single angle; no exact-node boundary with unbalanced fluxes is computed in this text. Expanding the squares in $G$ gives
\begin{equation}
G=-\tfrac12D\,\partial_\theta^2+b\,\partial_\theta+w,\quad
b=-tc-ds+\tfrac12D_\theta ,
\end{equation}
with $w$ a function of $\theta$. Define
\begin{equation}
W=D^{-2}\exp\Big[2\int^\theta\frac{tc+ds}{D}\,d\theta\Big].
\end{equation}
Then $(WD)_\theta=-2Wb$, so $WG=-\frac12\partial_\theta WD\,\partial_\theta+Ww$ is symmetric and $F=Wg$. Under $\theta\to\theta+\pi/2$, $c$ and $s$ change sign while $D$ does not, so the integral over a length $\pi$ vanishes and $W$ is equal at the two ends. The bracket in \eqref{eq:ends} becomes $W$ times the difference of $g_\theta^2$. At the exact node $g$ is the overlap with $\Psi_0$, which changes sign under $\theta\to\theta+\pi$; its squared slopes agree and the bracket vanishes. The absorbed fluxes balance as well, so $\Phi\propto\Psi_0$.

A direct random-field walk tests the absorbing-boundary description. With the trial rotated by $0.5$ rad from the exact-node angle, and with time step $0.005$ and a Brownian-bridge correction for boundary crossings between steps, it gives $-10.430$ with statistical error $0.003$. The generator gives $-10.4325$, which lies $0.043$ above $E_0$. The two differ by $0.002$, far less than this bias. The time step is not extrapolated to zero; at $0.005$ it raises the energy of the walk by an amount comparable to the statistical error, so the agreement holds to about $0.003$ and no better. The evidence is this printed comparison: the tolerance asserted in the program, $0.06$, is wider than the bias and would not by itself detect missing absorption.

\subsection{What the two derivations assume}

The first derivation assumes that the state is propagated by $e^{-\tau H_\lambda}$, that the ground state is separated by a gap, and that $T$ and $I$ overlap it. It needs no walkers, $O$ need not be a one-body operator, and it gives the error at finite $\tau$. Its trial enters only at the end of the path, and the operator measured there is $H_\lambda$ itself, of which the projected state becomes an eigenstate. The two facts together remove the trial from the long-time energy and its derivative. The first alone would not suffice: $O_{\rm mix}$ also has $T$ only at the end of the path, and its limit \eqref{eq:mixlimit} still depends on $T$.

The second starts from the stationary state, so it says nothing about the approach to it. It assumes real fields and, as written, a one-body $O$. Without a constraint it uses two facts: the importance function is an overlap with $\Psi_0$, and the ensemble represents $\Psi_0$. A constraint can break both, and the derivation shows what then takes their place. The first derivation cannot be carried over by replacing $\Phi$ with a constrained ensemble, because \eqref{eq:duhamel} omits the absorption of walkers and its dependence on $T$.

\section*{Values computed for the example and the checks}
\begin{verbatim}
flavours = 3; hopping t = 1.0 (energy unit)
site term d = 0.50 t; A = 1.60 t; B = 0.60 t
exact ground energy E0 = -10.475245 t
first excitation gap = 2.975150 t
pure <O> = -2.368434 (dimensionless)
mixed <O>, mean-field trial, long time = -2.708035
Unconstrained: tau (1/t), mixed O, dE/dlambda fixed T, moving-T term
  0.25  -2.741603  -2.650321  0.018356
  0.50  -2.725177  -2.539222  0.010877
  1.00  -2.712015  -2.423647  0.002635
  2.00  -2.708239  -2.372917  0.000136
  6.00  -2.708035  -2.368434  0.000000
Constrained, mean-field trial:
  energy change, 120 to 160 functions = 4.6e-14 t
  trial angle = 1.368787 rad
  d(angle)/dlambda = 0.087957 rad/t
  constrained energy = -10.466751 t
  energy bias E_c - E0 = 0.008495 t
  constrained mixed O = -2.711603
  fixed-trial derivative = -2.419540
  dE_c/d(angle) = 0.079547 t/rad
  trial-dependence term = 0.006997
  total derivative = -2.412543
  finite difference of whole recipe = -2.412543
  total minus pure = -0.044110
Constrained, boundary at the exact node:
  trial angle = 1.093125 rad
  d(angle)/dlambda = 0.410522 rad/t
  constrained energy = -10.475245 t
  fixed-trial derivative = -2.368434
  dE_c/d(angle) = 0.000000 t/rad
  trial-dependence term = 0.000000
  total derivative = -2.368434
  squared overlap of ensemble with Psi0 = 1.000000
Random-field walk, exact-node angle rotated:
  rotation = 0.50 rad
  walkers = 8000; time step = 0.005 1/t; steps = 4000
  energy from generator = -10.4325 t
  energy from walk = -10.4304 t
  statistical error of walk = 0.0028 t
\end{verbatim}
